# Cycle fraction and cation fraction in ternary-oxide ALD supercycles: test program

```python
"""
Result under test: cation fraction of a ternary oxide grown by ALD supercycles,
    x = r f / (1 - f + r f),
f = fraction of cycles that deposit oxide A,
r = (metal atoms A kept per area and A cycle) / (same for B),
x = A / (A + B), counting metal atoms only.
A lattice growth model supplies compositions by counting deposited atoms.
The numerical example is Ba-Ti oxide, with A = Ba and B = Ti.
Material and process inputs are rough values chosen for illustration.
The assumed Ba uptake per cycle is more than one layer of intact 500 g/mol
precursor molecules can hold, so it requires ligand loss during the pulse
or another source of growth.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.ndimage import maximum_filter, minimum_filter
from scipy.optimize import brentq, minimize_scalar


def cation_fraction(f, r):
    return r * f / (1 - f + r * f)


def cycle_fraction_for(x, r):
    return x / (x + r * (1 - x))


def metal_uptake(thickness_nm, density_g_cm3, molar_mass_g, metals=1):
    """Metal atoms per nm2 in a layer of the given thickness."""
    per_nm3 = density_g_cm3 * metals * const.N_A / molar_mass_g * 1e-21
    return thickness_nm * per_nm3


# ---------- lattice growth: saturated pulses with steric exclusion ----------
SIDE = 60
SMALL = np.array([[0, 1, 0], [1, 1, 1], [0, 1, 0]], dtype=bool)
LARGE = np.ones((3, 3), dtype=bool)
rng = np.random.default_rng(12)


def saturating_pulse(footprint, reactive):
    """Random sequential adsorption until no reactive site is accessible.
    A site is filled if it is the earliest arrival among undecided neighbours."""
    arrival = np.where(reactive, rng.random((SIDE, SIDE)), np.inf)
    filled = np.zeros((SIDE, SIDE), dtype=bool)
    while np.isfinite(arrival).any():
        earliest = minimum_filter(arrival, footprint=footprint, mode="wrap")
        landed = np.isfinite(arrival) & (arrival == earliest)
        filled |= landed
        shadow = maximum_filter(landed.astype(np.uint8),
                                footprint=footprint, mode="wrap") > 0
        arrival[shadow] = np.inf
    return filled


def grow(supercycle, repeats, warmup=0, foot_a=SMALL, foot_b=LARGE,
         a_on_a=1.0):
    """Return deposited A and B atoms per lattice site, after the warmup.
    a_on_a is the chance that an A-covered site is reactive to precursor A."""
    top_is_a = np.zeros((SIDE, SIDE), dtype=bool)
    atoms = {"A": 0, "B": 0}
    for repeat in range(warmup + repeats):
        for species in supercycle:
            reactive = np.ones((SIDE, SIDE), dtype=bool)
            if species == "A" and a_on_a < 1:
                reactive = ~top_is_a | (rng.random((SIDE, SIDE)) < a_on_a)
            filled = saturating_pulse(foot_a if species == "A" else foot_b,
                                      reactive)
            top_is_a[filled] = species == "A"
            if repeat >= warmup:
                atoms[species] += int(filled.sum())
    return atoms["A"] / SIDE**2, atoms["B"] / SIDE**2


def counted_fraction(supercycle, repeats, **options):
    a, b = grow(supercycle, repeats, **options)
    return a / (a + b)


uptake_a = grow("A", 50)[0] / 50
uptake_b = grow("B", 50)[1] / 50
r_lattice = uptake_a / uptake_b
assert r_lattice > 1.5  # both pulses saturate, yet at different uptakes
lattice_rows = []
for n_a, n_b, repeats in ((1, 1, 40), (3, 5, 12), (4, 1, 20)):
    counted = counted_fraction("A" * n_a + "B" * n_b, repeats)
    f = n_a / (n_a + n_b)
    predicted = cation_fraction(f, r_lattice)
    # tolerance covers the random scatter of a finite lattice
    assert abs(counted - predicted) < 0.005
    assert abs(counted - f) > 0.05
    lattice_rows.append((n_a, n_b, f, counted, predicted))
x_equal_foot = counted_fraction("AAABBBBB", 12, foot_b=SMALL)
assert abs(x_equal_foot - 3 / 8) < 0.005

# Surface-dependent uptake: predictions from binary films should now fail.
A_ON_A = 0.3
binary_a = grow("A", 50, warmup=30, a_on_a=A_ON_A)[0] / 50
r_binary = binary_a / uptake_b
x_binary_guess = cation_fraction(0.5, r_binary)
x_alternate = counted_fraction("AB", 60, warmup=30, a_on_a=A_ON_A)
x_blocks = counted_fraction("A" * 20 + "B" * 20, 4, warmup=1, a_on_a=A_ON_A)
x_rich = counted_fraction("AAAAB", 25, warmup=12, a_on_a=A_ON_A)
r_alternate = x_alternate / (1 - x_alternate)
r_rich = x_rich / (1 - x_rich) * 0.2 / 0.8
assert abs(x_alternate - x_binary_guess) > 0.02
assert abs(x_alternate - x_blocks) > 0.01
assert abs(r_alternate / r_rich - 1) > 0.05

# ---------- inverse, largest gap and sensitivity ----------
for r in (0.3, 0.8, 1.6, 4.0):
    for target in (0.2, 0.5, 0.85):
        root = brentq(lambda f: cation_fraction(f, r) - target, 0, 1)
        assert abs(root - cycle_fraction_for(target, r)) < 1e-9
    peak = minimize_scalar(lambda f: -abs(cation_fraction(f, r) - f),
                           bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-10})
    assert abs(peak.x - 1 / (1 + np.sqrt(r))) < 1e-5
    gap = cation_fraction(peak.x, r) - peak.x
    assert abs(gap - (np.sqrt(r) - 1) / (np.sqrt(r) + 1)) < 1e-9
    for f in (0.25, 0.6):
        x = cation_fraction(f, r)
        direct_gap = (r - 1) * f * (1 - f) / (1 - f + r * f)
        assert abs(x - f - direct_gap) < 1e-12
        step = 1e-5
        slope = (cation_fraction(f, r * np.exp(step))
                 - cation_fraction(f, r * np.exp(-step))) / (2 * step)
        assert abs(slope - x * (1 - x)) < 1e-8

# ---------- thickness conversion against explicitly filled cells ----------
M_BA, M_TI, M_C, M_O = 137.33, 47.87, 12.01, 16.00  # g/mol
for cell, formula_mass, metals in ((["M", "O"] * 4, M_BA + M_O, 1),
                                   (["M", "M", "O"] * 4, 2 * M_BA + M_O, 2)):
    edge_nm, layers = 0.55, 7
    cell_mass = sum(M_BA if atom == "M" else M_O for atom in cell) / const.N_A
    density = cell_mass / (edge_nm * 1e-7)**3
    counted = layers * cell.count("M") / edge_nm**2
    converted = metal_uptake(layers * edge_nm, density, formula_mass, metals)
    assert abs(converted / counted - 1) < 1e-10

# ---------- Ba-Ti oxide example ----------
H_BA, H_TI = 0.10, 0.05        # nm per cycle
RHO_BAO, RHO_TIO2 = 5.7, 3.7   # g/cm3
M_BAO, M_TIO2 = M_BA + M_O, M_TI + 2 * M_O
g_ba = metal_uptake(H_BA, RHO_BAO, M_BAO)
g_ti = metal_uptake(H_TI, RHO_TIO2, M_TIO2)
r_example = g_ba / g_ti
x_one_to_one = cation_fraction(0.5, r_example)
f_ideal = cycle_fraction_for(0.5, r_example)


def recipe_fraction(n_ba, n_ti, ba=g_ba, ti=g_ti):
    """Composition from the atom totals of a supercycle."""
    return n_ba * ba / (n_ba * ba + n_ti * ti)


recipes = [(a, b) for a in range(1, 12) for b in range(1, 13 - a)]
n_ba, n_ti = min(recipes, key=lambda n: abs(recipe_fraction(*n) - 0.5))
x_recipe = recipe_fraction(n_ba, n_ti)
r_thickness = H_BA / H_TI
f_thickness = cycle_fraction_for(0.5, r_thickness)
x_thickness = cation_fraction(f_thickness, r_example)
f_gap = 1 / (1 + np.sqrt(r_example))
max_gap = cation_fraction(f_gap, r_example) - f_gap

# ---------- sizes of omitted effects ----------
x_low = recipe_fraction(n_ba, n_ti, ba=0.8 * g_ba)
x_high = recipe_fraction(n_ba, n_ti, ba=1.2 * g_ba)
x_density = recipe_fraction(n_ba, n_ti, ba=0.9 * g_ba)
RHO_CARBONATE = 4.3  # g/cm3
g_carbonate = metal_uptake(H_BA, RHO_CARBONATE, M_BA + M_C + 3 * M_O)
x_carbonate = recipe_fraction(n_ba, n_ti, ba=g_carbonate)

PRESSURE_TORR, TEMPERATURE, PULSE_S, REACTION_PROB = 0.01, 550.0, 2.0, 1e-3
PRECURSOR_MASS = {"Ba": 500.0, "Ti": 250.0}  # g/mol
pressure = PRESSURE_TORR * const.torr
missing = {}
flux_nm2 = {}
for metal, uptake in (("Ba", g_ba), ("Ti", g_ti)):
    mass = PRECURSOR_MASS[metal] * 1e-3 / const.N_A
    flux = pressure / np.sqrt(2 * np.pi * mass * const.k * TEMPERATURE)
    speed = np.sqrt(const.k * TEMPERATURE / mass)
    mean_outward = quad(lambda v: v * np.exp(-v * v / 2)
                        / np.sqrt(2 * np.pi), 0, np.inf)[0]
    flux_from_speeds = pressure / (const.k * TEMPERATURE) * speed * mean_outward
    assert abs(flux / flux_from_speeds - 1) < 1e-8
    flux_nm2[metal] = flux * 1e-18
    rate = REACTION_PROB * flux_nm2[metal] / uptake
    missing[metal] = np.exp(-rate * PULSE_S)
    solution = solve_ivp(lambda t, empty: -rate * empty, (0, PULSE_S), [1.0],
                         rtol=1e-9, atol=1e-13)
    assert abs(solution.y[0, -1] - missing[metal]) < 1e-8
x_undersaturated = recipe_fraction(n_ba, n_ti, g_ba * (1 - missing["Ba"]),
                                   g_ti * (1 - missing["Ti"]))

FILM_NM, CELL_NM = 20.0, 0.4
supercycle_nm = n_ba * H_BA + n_ti * H_TI
whole = int(FILM_NM / supercycle_nm)
x_cut = recipe_fraction((whole + 1) * n_ba, whole * n_ti)

# ---------- report ----------
print("LATTICE MODEL (A small, B large precursor)")
print(f"saturated uptake A: {uptake_a:.4f} atoms/site/cycle")
print(f"saturated uptake B: {uptake_b:.4f} atoms/site/cycle")
print(f"uptake ratio r: {r_lattice:.3f}")
for a, b, f, counted, predicted in lattice_rows:
    print(f"A:B cycles {a}:{b}, f={f:.3f}, x counted={counted:.3f}, "
          f"x formula={predicted:.3f}")
print(f"equal footprints, 3:5 cycles: x counted={x_equal_foot:.3f}")
print("SURFACE-DEPENDENT LATTICE MODEL")
print(f"reaction chance of A on A-covered site: {A_ON_A:.1f}")
print(f"r from binary films: {r_binary:.3f}")
print(f"1:1 cycles, x from binary r: {x_binary_guess:.3f}")
print(f"1:1 cycles, x counted: {x_alternate:.3f}")
print(f"20:20 cycles, x counted: {x_blocks:.3f}")
print(f"4:1 cycles, x counted: {x_rich:.3f}")
print(f"effective r: 1:1 {r_alternate:.3f}, 4:1 {r_rich:.3f}")
print("Ba-Ti OXIDE, x = Ba/(Ba+Ti)")
print(f"growth per cycle: BaO {H_BA:.2f} nm, TiO2 {H_TI:.2f} nm")
print(f"film density: BaO {RHO_BAO:.1f}, TiO2 {RHO_TIO2:.1f} g/cm3")
print(f"molar mass: BaO {M_BAO:.2f}, TiO2 {M_TIO2:.2f} g/mol")
print(f"metal density: Ba {g_ba / H_BA:.2f}, Ti {g_ti / H_TI:.2f} atoms/nm3")
print(f"uptake: Ba {g_ba:.3f}, Ti {g_ti:.3f} atoms/nm2/cycle")
print(f"uptake ratio r: {r_example:.3f}")
print(f"thickness ratio: {r_thickness:.3f}")
print(f"equal cycle numbers: x={x_one_to_one:.3f}")
print(f"largest x-f: {max_gap:.3f} at f={f_gap:.3f}")
print(f"ideal Ba cycle fraction for x=0.5: {f_ideal:.3f}")
print(f"best recipe up to 12 cycles: Ba:Ti={n_ba}:{n_ti}")
print(f"recipe cycle fraction: {n_ba / (n_ba + n_ti):.3f}")
print(f"atoms per supercycle: Ba {n_ba * g_ba:.3f}, "
      f"Ti {n_ti * g_ti:.3f} per nm2")
print(f"recipe composition: x={x_recipe:.4f}")
print(f"thickness-ratio recipe: f={f_thickness:.3f}, true x={x_thickness:.3f}")
print("OMITTED EFFECTS, chosen recipe")
print(f"sensitivity dx/d(ln r): {x_recipe * (1 - x_recipe):.3f}")
print(f"Ba uptake -20% / +20%: x={x_low:.3f} / {x_high:.3f}")
print(f"BaO density 10% lower: x={x_density:.3f}")
print(f"carbonate density: {RHO_CARBONATE:.1f} g/cm3")
print(f"Ba uptake if film is carbonate: {g_carbonate:.3f} atoms/nm2/cycle")
print(f"composition if film is carbonate: x={x_carbonate:.3f}")
print(f"pulse: {PRESSURE_TORR:.2f} Torr, {TEMPERATURE:.0f} K, {PULSE_S:.0f} s")
print(f"reaction probability: {REACTION_PROB:.0e}")
print(f"precursor mass: Ba {PRECURSOR_MASS['Ba']:.0f}, "
      f"Ti {PRECURSOR_MASS['Ti']:.0f} g/mol")
print(f"flux: Ba {flux_nm2['Ba']:.0f}, Ti {flux_nm2['Ti']:.0f} /nm2/s")
print(f"unfilled fraction, exponential filling without steric blocking: Ba {missing['Ba']:.1e}, Ti {missing['Ti']:.1e}")
print(f"composition with this exponential filling: x={x_undersaturated:.4f}")
print(f"supercycle thickness estimate: {supercycle_nm:.2f} nm")
print(f"perovskite cell, rough: {CELL_NM:.1f} nm; "
      f"ratio {supercycle_nm / CELL_NM:.2f}")
print(f"whole supercycles in {FILM_NM:.0f} nm: {whole}")
print(f"one extra Ba block at the end: x={x_cut:.4f}")
print("finished without a failed check")
```

It prints:

```
LATTICE MODEL (A small, B large precursor)
saturated uptake A: 0.3648 atoms/site/cycle
saturated uptake B: 0.1867 atoms/site/cycle
uptake ratio r: 1.954
A:B cycles 1:1, f=0.500, x counted=0.661, x formula=0.661
A:B cycles 3:5, f=0.375, x counted=0.538, x formula=0.540
A:B cycles 4:1, f=0.800, x counted=0.886, x formula=0.887
equal footprints, 3:5 cycles: x counted=0.374
SURFACE-DEPENDENT LATTICE MODEL
reaction chance of A on A-covered site: 0.3
r from binary films: 1.007
1:1 cycles, x from binary r: 0.502
1:1 cycles, x counted: 0.585
20:20 cycles, x counted: 0.533
4:1 cycles, x counted: 0.818
effective r: 1:1 1.411, 4:1 1.121
Ba-Ti OXIDE, x = Ba/(Ba+Ti)
growth per cycle: BaO 0.10 nm, TiO2 0.05 nm
film density: BaO 5.7, TiO2 3.7 g/cm3
molar mass: BaO 153.33, TiO2 79.87 g/mol
metal density: Ba 22.39, Ti 27.90 atoms/nm3
uptake: Ba 2.239, Ti 1.395 atoms/nm2/cycle
uptake ratio r: 1.605
thickness ratio: 2.000
equal cycle numbers: x=0.616
largest x-f: 0.118 at f=0.441
ideal Ba cycle fraction for x=0.5: 0.384
best recipe up to 12 cycles: Ba:Ti=3:5
recipe cycle fraction: 0.375
atoms per supercycle: Ba 6.716, Ti 6.974 per nm2
recipe composition: x=0.4906
thickness-ratio recipe: f=0.333, true x=0.445
OMITTED EFFECTS, chosen recipe
sensitivity dx/d(ln r): 0.250
Ba uptake -20% / +20%: x=0.435 / 0.536
BaO density 10% lower: x=0.464
carbonate density: 4.3 g/cm3
Ba uptake if film is carbonate: 1.312 atoms/nm2/cycle
composition if film is carbonate: x=0.361
pulse: 0.01 Torr, 550 K, 2 s
reaction probability: 1e-03
precursor mass: Ba 500, Ti 250 g/mol
flux: Ba 6699, Ti 9473 /nm2/s
unfilled fraction, exponential filling without steric blocking: Ba 2.5e-03, Ti 1.3e-06
composition with this exponential filling: x=0.4899
supercycle thickness estimate: 0.55 nm
perovskite cell, rough: 0.4 nm; ratio 1.38
whole supercycles in 20 nm: 36
one extra Ba block at the end: x=0.4974
finished without a failed check
```
